# Fifth-power law for electron-phonon heat flow in a clean metal

## One hot electron above a cold lattice

Take a metal at zero temperature and lift one electron to an energy $\xi$ above the filled Fermi sea. It can lose energy by creating lattice waves. Its power loss can be found in a few lines, and it already shows where a high power of temperature comes from.

Atomic units are used, with $\hbar=1$ and temperatures written as energies; $\hbar$ and $k_B$ return in the final formula. The band is $\varepsilon_k=k^2/2m$, with two spin states. The lattice has mass density $\rho$, volume $V$ and longitudinal Debye waves $\omega=sq$. An electron feels the potential
$$U(\mathbf r)=D\,\nabla\cdot\mathbf u(\mathbf r),$$
where $\mathbf u$ is the lattice displacement and $D$ is a constant that already includes screening by the other electrons. Transverse waves have $\nabla\cdot\mathbf u=0$ and do not couple in this model.

The displacement operator is
$$\mathbf u=\sum_{\mathbf q}\frac{\hat{\mathbf q}}{\sqrt{2\rho V\omega}}\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).$$
The prefactor is fixed by energy: a mode with $N$ phonons then has $\langle u^2\rangle=(2N+1)/(2\rho V\omega)$, so that $\rho V\omega^2\langle u^2\rangle=\omega(N+\tfrac12)$, as an oscillator requires. The divergence brings a factor $q$. The squared matrix element for emission into an empty mode is therefore
$$|M_q|^2=\frac{D^2q^2}{2\rho V\omega}=\frac{D^2q}{2\rho sV}.$$

Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. Energy conservation reads
$$\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k-\mathbf q}-\omega=\frac{kq\mu}{m}-\frac{q^2}{2m}-sq=0.$$
Integrating the delta function over $\mu$ gives $m/(kq)$. The final state must be empty, so $sq\le\xi$. With $k\simeq k_F$ and $q\ll k_F$, the golden rule gives the power
$$p(\xi)=\int_0^{\xi/s}\frac{q^2dq}{4\pi^2}\;sq\;2\pi\frac{D^2q}{2\rho s}\;\frac{m}{k_Fq}
=\frac{D^2m}{4\pi\rho k_F}\int_0^{\xi/s}q^3dq=\frac{D^2m\,\xi^4}{16\pi\rho k_Fs^4}.$$

At temperature $T$ there are roughly $N_0T$ excited electrons per volume, each with $\xi\sim T$, where $N_0=mk_F/\pi^2$ is the density of states for both spins. The total is of order $T\cdot T^4=T^5$. The estimate gives the coefficient $D^2m^2/(16\pi^3\rho s^4)$, which is too small by the factor $96\,\zeta(5)\approx100$ found below. It fixes the exponent; the coefficient needs a proper thermal sum.

## The result and its regime

Let the electrons have a Fermi distribution at $T_e$ and the phonons inside the metal a Bose distribution at $T_p$. To lowest order in the coupling, the net power from electrons to lattice is
$$\boxed{\frac PV=\Sigma\,(T_e^5-T_p^5),\qquad \Sigma=\frac{6\,\zeta(5)\,D^2m^2k_B^5}{\pi^3\hbar^7\rho s^4}}$$
Both temperatures must be far below the Debye temperature $\theta=sq_D$, far below $2sk_F$ and far below the Fermi energy $E_F$. "Clean" means that the electron mean free path $l$ satisfies $ql\gg1$ for thermal phonons. The sample must be large compared with their wavelength. Static screening requires $s\ll v_F$, and a constant $D$ requires $q$ small against the screening wave vector.

## First derivation: counting quantum transitions

Consider transitions between $\mathbf k$ and $\mathbf k-\mathbf q$, with $\varepsilon_{\mathbf k}=\varepsilon_{\mathbf k-\mathbf q}+\omega$. Write $f$ for the occupation of the upper state, $f'$ for that of the lower one, and $N=n(\omega,T_p)$, where $n(\omega,T)=1/(e^{\omega/T}-1)$. Emission has the weight $f(1-f')(N+1)$ and absorption has $f'(1-f)N$.

The Fermi distribution obeys $f/(1-f)=e^{-(\varepsilon-E_F)/T_e}$, so
$$f'(1-f)=e^{\omega/T_e}f(1-f').$$
Subtracting $f(1-f')$ from both sides, and noting that the products $ff'$ cancel on the left, gives
$$f'-f=\left(e^{\omega/T_e}-1\right)f(1-f').$$
With $n_e=n(\omega,T_e)$, the two electron weights are therefore
$$f(1-f')=(f'-f)n_e,\qquad f'(1-f)=(f'-f)(n_e+1).$$
The net weight becomes
$$(f'-f)\left[n_e(N+1)-(n_e+1)N\right]=(f'-f)(n_e-N).$$
The terms $n_eN$ have cancelled. Each phonon mode is driven towards the occupation it would have at the electron temperature.

The number of phonons in a mode then changes at the rate $\gamma_q(n_e-N)$, where
$$\gamma_q=2\pi|M_q|^2V\,L_q,\qquad L_q=2\int\frac{d^3k}{(2\pi)^3}\,\delta(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k-\mathbf q}-\omega)(f'-f).$$

To evaluate $L_q$, split $\mathbf k$ into a part $k_\parallel$ along $\mathbf q$ and a part $k_\perp$ across it. The argument of the delta function is $k_\parallel q/m-q^2/2m-sq$. It fixes $k_\parallel=q/2+ms$ and contributes a factor $m/q$. For the transverse part, $d^2k_\perp=2\pi k_\perp dk_\perp=2\pi m\,d\varepsilon$. Hence
$$L_q=\frac{2}{8\pi^3}\,\frac mq\,2\pi m\int_{\varepsilon_{\min}}^\infty d\varepsilon\,[f(\varepsilon-\omega)-f(\varepsilon)],\qquad \varepsilon_{\min}=\frac{(q/2+ms)^2}{2m}.$$
If $\varepsilon_{\min}$ lies many $T_e$ below the Fermi energy, the integral is the area between two Fermi steps displaced by $\omega$. That area is $\omega$ at any such temperature, because thermal smearing moves equal areas to both sides of each step. Thus
$$L_q=\frac{m^2\omega}{2\pi^2q}=\frac{m^2s}{2\pi^2}.$$

This count was tested by a momentum sum in which a Gaussian of width 0.0005 hartree replaced the delta function. With $k_F=0.5$, $q=0.2$, $s=0.05$ and $T_e=0.002$, all in atomic units, both the sum and the formula give $2.533\times10^{-3}$.

Inserting $|M_q|^2$ gives
$$\gamma_q=2\pi\,\frac{D^2q}{2\rho s}\,\frac{m^2s}{2\pi^2}=\frac{D^2m^2q}{2\pi\rho}.$$
The rate does not depend on the electron temperature. More electrons can take part when the metal is warmer, but the reverse processes grow too, and the difference stays the same.

The power is the phonon energy times the net rate, summed over modes:
$$\frac PV=\int\frac{4\pi q^2dq}{8\pi^3}\;sq\;\frac{D^2m^2q}{2\pi\rho}\,(n_e-N)
=\frac{D^2m^2s}{4\pi^3\rho}\int_0^{q_D}q^4(n_e-N)\,dq.$$
The fourth power of $q$ comes from the density of modes ($q^2$), the phonon energy ($q$) and the relaxation rate ($q$).

At low temperature the Bose factors vanish long before $q_D$, so the upper limit may be taken to infinity. With $x=sq/T$,
$$\int_0^\infty q^4n(sq,T)\,dq=\left(\frac Ts\right)^5\int_0^\infty\frac{x^4dx}{e^x-1}.$$
Expanding $1/(e^x-1)=\sum_{j\ge1}e^{-jx}$ and using $\int_0^\infty x^4e^{-jx}dx=24/j^5$ gives $24\,\zeta(5)$. The prefactor is $24\,\zeta(5)/4=6\,\zeta(5)$, and the powers of sound speed combine as $s/s^5=s^{-4}$. This is the stated law with $\hbar=k_B=1$.

Replacing $T$ by $k_BT$ supplies $k_B^5$. The combination $D^2m^2(k_BT)^5/(\rho s^4)$ then has the unit of power density times $(\mathrm{J\,s})^7$, which requires the factor $\hbar^{-7}$.

## Second derivation: a damped sound wave and its noise

The same law follows without electron transitions or phonon matrix elements. First find how fast a classical sound wave loses energy to the electrons, then ask what noise must accompany that loss.

Let the wave be $u_x=A\sin(qx-\omega t)$. Its potential is $U=U_0\cos(qx-\omega t)$ with $U_0=DqA$. The kinetic and elastic energies are equal on average, so the wave energy per volume is
$$E=2\cdot\frac{\rho\omega^2A^2}{4}=\frac{\rho\omega^2A^2}{2}.$$

In a clean metal the disturbed electron distribution $f_0+\delta f$ obeys the collisionless Boltzmann equation
$$\partial_t\delta f+v_x\partial_x\delta f-(\partial_xU)\,v_xf_0'(\varepsilon)=0.$$
For the complex wave $U_0e^{i(qx-\omega t)}$, with a vanishing damping that selects the causal solution,
$$\delta f=\frac{qv_xU_0f_0'}{qv_x-\omega-i0^+},\qquad \operatorname{Im}\delta f=\pi qv_xU_0f_0'\,\delta(qv_x-\omega).$$

The force has the complex amplitude $-iqU_0$. The mean power delivered to the electrons is half the real part of its complex conjugate times $v_x\delta f$, summed over states:
$$W=\frac12\operatorname{Re}\sum(iqU_0)v_x\delta f=-\frac{qU_0}{2}\sum v_x\operatorname{Im}\delta f
=\frac{\pi\omega^2U_0^2}{2}\sum(-f_0')\,\delta(qv_x-\omega).$$
Here $\sum$ means $2\int d^3k/(2\pi)^3$, and the delta function allowed $qv_x$ to be replaced by $\omega$. The power is positive: the wave loses energy to electrons that keep pace with its crests. Since $s\ll v_F$, these electrons move almost parallel to the wave fronts.

For a degenerate gas $-f_0'$ restricts the sum to the Fermi surface:
$$\sum(-f_0')\,\delta(qv_x-\omega)=\frac{N_0}{2}\int_{-1}^1d\mu\,\delta(qv_F\mu-\omega)=\frac{N_0}{2qv_F}=\frac{m^2}{2\pi^2q}.$$
The energy damping rate is therefore
$$\gamma_q=\frac WE=\frac{\omega^2D^2q^2A^2m^2/(4\pi q)}{\rho\omega^2A^2/2}=\frac{D^2m^2q}{2\pi\rho},$$
which agrees with the transition count.

A damped mode is also shaken by the fluctuating forces of the electrons. For weak linear coupling its amplitude obeys $\dot b=-(i\omega+\gamma_q/2)b+\eta(t)$. The noise $\eta$ depends on the state of the electrons and not on that of the mode, and its memory is short compared with $1/\gamma_q$. The mean occupation then obeys
$$\dot N=-\gamma_qN+S_q(T_e),$$
with a source $S_q$ still to be found. If the lattice is also at $T_e$, nothing may change, so $S_q=\gamma_qn(\omega,T_e)$. This source depends on the electrons alone, so it keeps the same value when the lattice has another temperature. Hence
$$\dot N=\gamma_q\,[n(\omega,T_e)-N].$$

In terms of frequency there are $\omega^2/(2\pi^2s^3)$ modes per volume and unit frequency, and $\gamma=D^2m^2\omega/(2\pi\rho s)$. The power is
$$\frac PV=\int_0^\infty d\omega\,\frac{\omega^2}{2\pi^2s^3}\,\omega\,\frac{D^2m^2\omega}{2\pi\rho s}\,[n(\omega,T_e)-n(\omega,T_p)]
=\frac{D^2m^2}{4\pi^3\rho s^4}\,24\,\zeta(5)\,(T_e^5-T_p^5),$$
the same result. In this picture the electrons radiate sound as a warm body radiates light, with an emission set by their absorption.

## What each derivation assumes

Both routes assume weak coupling, a constant $D$, bulk Debye waves and electrons that cross many wavelengths between collisions. They differ in what they need to know about the electrons.

The transition count uses the electron occupations explicitly. Its golden-rule expression still applies to a nonthermal distribution, though the factor $n_e$ must then be replaced by what the actual occupations give. It also keeps the recoil $q/2$ and shows when the state count fails: $q/2+ms$ must lie well inside the Fermi sphere.

The wave argument treats electron motion semiclassically, so it needs $q\ll k_F$ and $\omega\ll E_F$. It does not need $\omega\ll T_e$, a condition that would fail here because typical phonon energies are several times $T_e$. The transition count shows why: the area between the displaced Fermi steps is $\omega$ whatever the ratio $\omega/T_e$. Thermal electrons are essential here, since equilibrium fixes the noise. In return, any known rate of damping by these electrons can be inserted. If $\gamma_q\propto q^r$, the mode integral contains $q^{3+r}$ and the power varies as $T^{4+r}$. For three-dimensional modes and a damping rate independent of temperature, the fifth power thus corresponds to damping linear in $q$.

A dirty metal provides a second case. Let impurities move with the lattice and let $ql\ll1$, with $l=v_F\tau$. In the lattice frame a longitudinal strain shifts the energy of an electron at the Fermi surface by
$$\Lambda=-mv_F^2\left(\mu^2-\tfrac13\right)\partial_xu_x,$$
where the constant $\tfrac13$ expresses neutrality. The distribution lags by $\tau\dot\Lambda$, and the dissipated power is $N_0\tau\langle\dot\Lambda^2\rangle$. The angular average of $(\mu^2-\tfrac13)^2$ is $\tfrac15-\tfrac19=\tfrac4{45}$, and $N_0=3n/(mv_F^2)$ for electron density $n$. Dividing by the wave energy gives
$$\gamma_q^{\rm dirty}=\frac{4}{45}\,\frac{N_0\tau m^2v_F^4q^2}{\rho}=\frac{4nmv_Fl\,q^2}{15\rho}.$$
This has $r=2$, so the longitudinal power varies as $T^6$. For $D=mv_F^2/3$, the free-electron value derived next, the clean rate is $\pi nmv_Fq/(6\rho)$, and the ratio of dirty to clean damping is $8ql/(5\pi)\approx0.51\,ql$. Shear strain also shifts energies with angle, so transverse waves now couple too. Their shift is $-mv_F^2\mu_x\mu_z\,\partial_xu_z$, where $\mu_x$ and $\mu_z$ are direction cosines of the electron velocity. The angular average of $(\mu_x\mu_z)^2$ is $\tfrac1{15}$, which replaces $\tfrac4{45}$ in the damping rate. For damping proportional to $q^2$ the mode integral gives a power proportional to $T^6/s^5$. With transverse speed $s_t$, the two transverse branches together therefore carry $\tfrac32(s/s_t)^5$ times the longitudinal power. They exceed it even for $s_t=s$, and by a large factor when $s_t$ is well below $s$. This coupling also survives on the clean side: for $ql\gg1$ the transverse damping falls relative to the longitudinal one only as $1/(ql)$, so the transverse share of the power scales as $(s/s_t)^3/(ql)$, and the clean law needs this to be small.

## A metal with round parameters

Take one electron per ion, $m=1$, $k_F=0.5$ and ion mass $M=50000$. Then $n=k_F^3/3\pi^2=0.004222$, $E_F=0.125$ hartree and $\rho=Mn=211.1$.

Jellium supplies $D$ and $s$. A strain changes the ion density by $-n\nabla\cdot\mathbf u$, while a slowly varying potential changes the electron density by $-N_0U$. Local neutrality equates them, so $D=n/N_0=2E_F/3=0.08333$ hartree. Ions carry the opposite charge and feel the force $+\nabla U$. Hence $M\omega^2=Dq^2$ and
$$s=\sqrt{D/M}=\sqrt{0.08333/50000}=1.291\times10^{-3}.$$
This is 0.26% of the Fermi speed, and the Debye temperature is 257 K.

The coefficient is
$$\Sigma=\frac{6(1.0369)(0.08333)^2}{\pi^3(211.1)(1.291\times10^{-3})^4}=2.38\times10^6\ \text{atomic units},$$
or $9.2\times10^8\ \mathrm{W\,m^{-3}\,K^{-5}}$. For $T_e=1$ K and $T_p=0.5$ K,
$$\frac PV=9.206\times10^8\left(1-\tfrac1{32}\right)=8.92\times10^8\ \mathrm{W\,m^{-3}},$$
which is 0.89 nW in a cubic micrometre. The term $\Sigma T_p^5$ is only 3% of $\Sigma T_e^5$, so cooling the lattice further would hardly increase the flow. A direct sum of the original emission and absorption weights, with the Debye cutoff kept, also gives $8.92\times10^8\ \mathrm{W\,m^{-3}}$.

For nearly equal temperatures, differentiation gives the conductance per volume $5\Sigma T^4$, or $4.6\times10^9\ \mathrm{W\,m^{-3}\,K^{-1}}$ at 1 K.

The mean phonon energy in the power emitted at 1 K is $4.9\,T_e$. The matching wave vector has $1/q=4.4$ nm, and the wavelength is 28 nm. A static free-electron screening calculation at this $q$ changes $D$ by 0.02%. The phonon absorption length is $s/\gamma_q=1.08\ \mu$m, so $\gamma_q/\omega=1/(q\,s/\gamma_q)\approx0.004$, and the damping is weak as assumed. In a block much thicker than a micrometre, emitted phonons are mostly reabsorbed before they leave. $T_p$ is then the temperature of phonons in the metal, which may differ from that of the surroundings.

## Where the fifth power ends

With the Debye cutoff kept, $D$ constant and $T_p=T_e/2$, the ratio of the direct power to the fifth-power law is 0.99998 at $T_e=\theta/20$, 0.971 at $\theta/10$ and 0.56 at $\theta/5$. In this model the law overestimates the power because it counts modes above $q_D$ that do not exist. Other corrections set in earlier: with the $q$-dependent screened coupling and the dispersion of the same jellium, the ratio is about 1.04 at both $\theta/20$ and $\theta/10$.

Far above $\theta$, but with the electrons still degenerate, the expansion $n=T/\omega-\tfrac12+\omega/12T+\dots$ gives
$$n_e-N\simeq\frac{T_e-T_p}{\omega}\left(1-\frac{\omega^2}{12T_eT_p}\right).$$
The first term leaves $\int_0^{q_D}q^3dq=q_D^4/4$, and so
$$\frac PV\to\frac{D^2m^2q_D^4}{16\pi^3\rho}\,(T_e-T_p).$$
With the weight $q^3$, the mean of $\omega^2$ is $\tfrac23\theta^2$. At $T_e=5\theta$ and $T_p=4\theta$ the correction is $-1/360$, a predicted ratio of 0.9972 to the linear law; the direct sum gives 0.9972. These figures isolate the cutoff. In a real crystal, short waves also bring dispersion, a $q$-dependent coupling and lattice-assisted scattering.

Measured coefficients for ordinary metal films are roughly $10^9\ \mathrm{W\,m^{-3}\,K^{-5}}$, close to the model value, but this closeness owes much to the light, soft model lattice. With $D=2E_F/3$ and the real densities and longitudinal sound speeds, the formula gives only about $0.07\times10^9$ for copper and $0.09\times10^9$ for gold, more than ten times below the measured values, and about $0.2\times10^9$ for aluminium. The model omits band structure, exchange and correlation, and the steep factor $s^{-4}$ makes it sensitive: at fixed $D$ and $\rho$, a 10% higher sound speed lowers $\Sigma$ by 32%. A thin film at low temperature can break the clean condition. At 0.1 K the model's typical $1/q$ grows to 44 nm. For $l=10$ nm, the longitudinal power with a cold lattice is then about $0.51\times10/44\approx0.12$ of the clean value. This is not the total: for $s_t=0.7s$ the dirty-limit formula gives transverse waves about nine times the longitudinal power, so disorder need not weaken the coupling. The wavelength of 280 nm can also exceed the film thickness. The surfaces then alter the waves inside the film, and the bulk result cannot be used unchanged. A fifth-power fit to such a film does not by itself establish the clean bulk mechanism.

The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
Fermi wave vector: 0.500 bohr^-1
Ion mass: 50000 electron masses
Electron density: 0.004222 bohr^-3
Fermi energy: 0.1250 hartree
Deformation potential D: 0.083333 hartree
Mass density: 211.086 electron masses per bohr^3
Sound speed: 1.290994e-03 atomic units
Sound speed / Fermi speed: 0.00258
Debye wave vector: 0.62996 bohr^-1
Debye temperature: 256.81 K
zeta(5): 1.036928
Integral x^4/(exp(x)-1): 24.886266
Sigma: 2.37646e+06 atomic units (temperature in hartree)
Sigma: 9.20629e+08 W m^-3 K^-5
Electron temperature: 1.00 K
Phonon temperature: 0.50 K
Emission term Sigma Te^5: 9.20629e+08 W m^-3
Return term Sigma Tp^5: 2.87697e+07 W m^-3
Net power density, law: 8.91860e+08 W m^-3
Net power density, direct: 8.91860e+08 W m^-3
Net power in 1 cubic micrometre: 0.8919 nW
Exponent from doubling both temperatures: 5.000000
Conductance per volume at 1 K: 4.60315e+09 W m^-3 K^-1
Mean omega/T in emitted power: 4.9056
Mean phonon wave vector at 1 K: 0.012033 bohr^-1
Inverse of that wave vector: 4.398 nm
Phonon wavelength there: 27.63 nm
Screened coupling there / D: 0.999821
Phonon absorption length there: 1.084 um
State count, Gaussian sum: 2.533030e-03 atomic units
State count, formula: 2.533030e-03 atomic units
Direct power / fifth-power law, with Tp = Te/2:
  Te = Debye temperature / 50: ratio 1.00000
  Te = Debye temperature / 20: ratio 0.99998
  Te = Debye temperature / 10: ratio 0.97088
  Te = Debye temperature / 5: ratio 0.56149
  Te = Debye temperature / 2: ratio 0.05574
  Te = Debye temperature / 1: ratio 0.00466
Direct / linear law at Te=5, Tp=4 Debye temperatures: 0.99723
```
